STEADY-STATE STRESS AND IMMORTALITY OF AN INTERCONNECT TREE

1. Model and conventions

A tree is a set of straight metal segments joined at junctions without closed loops. The worked case is a T of aluminium: two arms form the bar, a third forms the stem.

- Every end of the tree is a barrier. It passes electrons and blocks atoms.
- σ is the hydrostatic stress in the metal, positive in tension. It is uniform over a cross-section and continuous at junctions.
- Before the current is switched on, σ = σ0 everywhere.
- V is the electric potential and e > 0 the elementary charge. The effective charge of an atom is −Z*e with Z* > 0, uniform in the tree.
- The driving force on an atom along x is therefore −Z*e·(−∂V/∂x) = +Z*e ∂V/∂x. It points towards higher potential, as the electron flow does.
- Ω is the atomic volume. θ is the volume of atoms added per unit volume of line, so θ < 0 means depletion.
- Added atoms relax tension: σ = σ0 − Bθ, with B > 0 uniform in the tree.
- A void nucleates where σ reaches σ_c > σ0. Until then the tree is void-free.
- dv = A dx is the volume element of a segment with cross-section A. The volume of a junction is neglected in the model.

Abbreviations:

β = Z*e/Ω
V_mean = ∫V dv / ∫dv, taken over the whole tree
V_min = lowest potential in the tree
V_c = Ω(σ_c − σ0)/(Z*e) = (σ_c − σ0)/β

Result to be derived, for any point i of the void-free steady state:

σ_i = σ0 + (Z*e/Ω)(V_mean − V_i)

This stress stays below σ_c everywhere if and only if

V_mean − V_min < V_c.

That is the steady-state immortality criterion. Section 6 asks what more is needed to exclude a void on the way to the steady state.

2. First derivation: zero flux and conservation of atoms

Step 1, flux law. An atom in metal under tension σ has chemical potential μ = μ0 − Ωσ. The force from its gradient is +Ω ∂σ/∂x. With the wind force added, and with diffusivity D and temperature T, the atom flux is

J = D/(ΩkT) · (Ω ∂σ/∂x + Z*e ∂V/∂x) = D/(kT) · ∂(σ + βV)/∂x.

Step 2, steady state. The atom content of each piece of line is constant in time. The atom current AJ is then the same at every point of a segment.

Step 3, no flux anywhere. A segment that ends at a barrier has AJ = 0 at that end, hence along its whole length. Delete all such segments. No atoms enter the remaining tree from them, so its own end segments carry no atom current either. Repeat until no segment is left. A finite tree has no loop in which a circulating current could survive, so J = 0 in every segment. For the T, one pass is enough.

Step 4, integrate along the tree. With D > 0, J = 0 gives ∂(σ + βV)/∂x = 0 in each segment. Both σ and V are continuous at junctions, so one constant K serves the whole tree:

σ + βV = K.

Step 5, fix the constant. Barriers keep the total number of atoms, so ∫θ dv = 0. Since θ = (σ0 − σ)/B with uniform B,

∫σ dv = σ0 ∫dv.

Insert σ = K − βV and divide by the total volume:

K − βV_mean = σ0, so K = σ0 + βV_mean.

Step 6, stress. σ_i = K − βV_i = σ0 + β(V_mean − V_i).

Step 7, criterion. Because β > 0, the stress is highest where V is lowest:

σ_max = σ0 + β(V_mean − V_min).

The condition σ_max < σ_c, divided by β, is V_mean − V_min < V_c.

3. Second derivation: minimum of a free energy

This route uses no flux law. It asks which distribution θ of atoms cannot lower its energy by moving atoms from one place to another.

Step 1, elastic part. Inserting a further volume dθ per unit volume against the stress σ costs −σ dθ. With σ = σ0 − Bθ the cost from 0 to θ is

f_el = −∫(σ0 − Bθ') dθ' from 0 to θ = −σ0θ + Bθ²/2.

Step 2, wind part. At fixed current the wind force Z*e ∂V/∂x is minus the gradient of the energy −Z*eV per atom. An added volume θ holds θ/Ω atoms, so

f_wind = −(Z*e/Ω)Vθ = −βVθ.

Step 3, functional and constraint. Minimise

Φ[θ] = ∫(−σ0θ + Bθ²/2 − βVθ) dv, subject to ∫θ dv = 0.

Step 4, stationarity. With a Lagrange multiplier λ for the constraint,

−σ0 + Bθ − βV = λ at every point.

Average over the volume. The term in θ drops out by the constraint:

λ = −σ0 − βV_mean.

Subtract the two lines:

Bθ = β(V − V_mean).

Atoms are gathered where V exceeds its mean and are missing where V lies below it.

Step 5, the stationary point is the one minimum. Add any η with ∫η dv = 0 to the stationary θ. The change of Φ is

ΔΦ = ∫(−σ0 + Bθ − βV)η dv + ∫Bη²/2 dv = λ∫η dv + ∫Bη²/2 dv = ∫Bη²/2 dv.

This is positive unless η vanishes, because B > 0.

Step 6, stress. σ_i = σ0 − Bθ_i = σ0 + β(V_mean − V_i).

Step 7, criterion. The deepest depletion lies at V_min and has the size β(V_mean − V_min)/B. The threshold stress σ_c corresponds to a depletion (σ_c − σ0)/B. The first must be smaller than the second. B cancels and V_mean − V_min < V_c remains.

4. What each route assumes

Common to both:
- a void-free tree with barriers at all ends;
- uniform B, Z*, Ω and uniform initial stress σ0;
- a linear relation between σ and θ;
- a potential V that does not change while atoms move.

First route alone:
- a flux proportional to the total force, with D > 0 everywhere. D may differ from segment to segment, since it divides out of J = 0;
- continuity of σ at junctions;
- absence of loops, used to show that the flux vanishes.

Second route alone:
- the wind force is treated as a conservative force with energy −Z*eV per atom;
- atoms can be exchanged between any two points of the tree;
- the steady state is the state of lowest Φ. Continuity of σ is not put in; it comes out, because V is continuous.

Neither route needs equal cross-sections. They enter through the volume weights in V_mean.

5. The T-shaped tree

Let the junction have V = 0. A constant added to V cancels in V_mean − V_i. Arm k has length L_k, width w_k and the common thickness. Its current density j_k counts positive when conventional current flows from the junction to end k. With a uniform resistivity ρ,

V_k = −ρ j_k L_k at end k, and w1 j1 + w2 j2 + w3 j3 = 0.

V is linear along each arm, so the mean over arm k is V_k/2, and

V_mean = (w1L1V1 + w2L2V2 + w3L3V3) / [2(w1L1 + w2L2 + w3L3)].

Data of the exercise:

arm 1 (bar): L = 30 µm, w = 0.2 µm, j = 6 × 10⁵ A/cm²
arm 2 (bar): L = 20 µm, w = 0.2 µm, j = -3 × 10⁵ A/cm²
arm 3 (stem): L = 10 µm, w = 0.4 µm, j = −1.50 × 10⁵ A/cm², from current conservation

Assumed parameters of the model line: Z* = 4, Ω = 17 Å³, ρ = 4 × 10⁻⁸ Ω m, σ0 = 100 MPa, σ_c = 500 MPa.

Electrons enter at end 1 and leave at ends 2 and 3. The conversion factor is β = 37.7 MPa/mV. The mean potential is V_mean = −1.11 mV. Steady state:

end 1: V = −7.20 mV, σ = 329 MPa
junction: V = 0, σ = 58.0 MPa
end 2: V = 2.40 mV, σ = −32.5 MPa
end 3: V = 0.600 mV, σ = 35.4 MPa

Criterion: V_mean − V_min = 6.09 mV, against V_c = 10.6 mV. The steady state lies below the threshold.

Size of the depletion. B has cancelled from the stress, but θ needs it. Assume surroundings so stiff that the total strain of the line is zero. Added atoms that would expand a cubic crystal equally along its three axes then cause an elastic strain −θ/3 along each, and

σ − σ0 = −(C11 + 2C12)θ/3, so B = (C11 + 2C12)/3.

With C11 = 106.75 GPa and C12 = 60.41 GPa for Al at room temperature (compiled values listed by D. N. Blaschke), B = 75.9 GPa. The model line then has θ = −0.302 % at end 1.

Why the arms cannot be judged one by one. An arm cut off by barriers at both ends has V_mean − V_min = |V_k|/2. For arm 1 this is 3.60 mV, less than the value for the tree. Now double all currents. All potentials double. Each arm taken alone still satisfies its criterion, since |V_k| < V_c for all three. The tree violates its own, since 2(V_mean − V_min) = 12.2 mV exceeds V_c. Arms 2 and 3 raise the mean potential of the tree above that of arm 1, and end 1 pays for it with tension.

Largest common factor. If all currents are multiplied by s, the steady state stays below σ_c for s < V_c/(V_mean − V_min) = 1.74.

Effect of an idle arm. Attach a currentless arm of volume v_r at a point of potential V_r to a tree of volume v. Its whole volume sits at V_r, so

V_mean,new = (v V_mean + v_r V_r)/(v + v_r).

At the lowest potential, V_r = V_min, this gives

V_mean,new − V_min = (V_mean − V_min) · v/(v + v_r).

An idle arm at the cathode end lowers the highest steady stress. An idle arm at a point with V_r > V_mean raises it.

6. From the steady state to all times

The steady criterion says nothing about stresses reached earlier. Take D uniform and put ψ = σ + βV. Conservation of atoms, ∂θ/∂t = −Ω ∂J/∂x, with σ = σ0 − Bθ and constant V, gives

∂ψ/∂t = κ ∂²ψ/∂x², κ = DBΩ/(kT),

with no flux of ψ at the ends and balanced fluxes at junctions. At the start ψ = σ0 + βV.

Divide the tree into nodes i at spacing d. Let c_i be the volume of node i and g_ij the cross-section of the link between i and j, in units that make c = g = 1 inside the bar. With τ = κt/d²,

c_i dψ_i/dτ = Σ_j g_ij (ψ_j − ψ_i).

Three consequences for this lattice:

(a) Σc_iψ_i is constant, because the link terms cancel in pairs. So the volume mean of ψ stays at σ0 + βV_mean.

(b) The sum ½Σc_i(ψ_i − ψ_mean)² has the time derivative −Σ g_ij(ψ_i − ψ_j)², summed over links. It falls until ψ is uniform. The lattice therefore relaxes to σ_i = σ0 + β(V_mean − V_i). If V_mean − V_min > V_c, the threshold is crossed at a finite time.

(c) At the node with the highest ψ the right-hand side is not positive. So ψ never exceeds its initial maximum σ0 + βV_max, and

σ_i(t) ≤ σ0 + β(V_max − V_i) ≤ σ0 + β(V_max − V_min).

Hence V_max − V_min < V_c suffices for σ < σ_c at all times. For the continuous line the same bound is the maximum principle of the diffusion equation.

The T of section 5, at its original currents, has V_max − V_min = 9.60 mV, which is below V_c. It is immortal at all times within the model.

If V_mean − V_min < V_c ≤ V_max − V_min, neither test settles the matter and the transient has to be followed. An example on the same T shows why. Let arm 1 be idle. Let electrons enter at end 3 and leave at end 2. With v the potential drop along the stem,

V3 = −v, V = 0 at the junction and all along arm 1, V2 = 4v.

The factor 4 arises because arm 2 has half the width and twice the length of the stem. The arm volumes stand in the ratio 3 : 2 : 2, so

V_mean = (2·4v − 2·v)/(2·7) = 3v/7, V_mean − V_min = 10v/7.

With d = 5.00 µm, the lattice at τ = 20 has a stress rise at end 3 of 1.025 times the steady rise 10βv/7. The surplus of ψ in arm 2 reaches the nearby stem before the long idle arm has taken up its share. A threshold between the two values passes the steady test and is crossed all the same.

7. Summary

σ_i = σ0 + (Z*e/Ω)(V_mean − V_i)

V_mean − V_min < Ω(σ_c − σ0)/(Z*e): the void-free steady state lies below the threshold.

V_max − V_min < Ω(σ_c − σ0)/(Z*e): no void nucleates at any time, for uniform D.